\section*{Spin-purified energy of an open-shell singlet in two orthogonal defect orbitals}

\section{What symmetry fixes}

Two electrons occupy two orthonormal orbitals $a$ and $b$, one in each. All other electrons fill a closed-shell core. With opposite spins there are two determinants,
\begin{equation}
M=|\mathrm{core}\;a{\uparrow}\,b{\downarrow}|,\qquad
M'=|\mathrm{core}\;b{\uparrow}\,a{\downarrow}| .
\end{equation}
The Hamiltonian $H$ is assumed free of spin operators, so it commutes with every rotation of the spins. Let $R$ be the rotation by $\pi$ about the spin $y$ axis, which takes $\uparrow$ to $\downarrow$ and $\downarrow$ to $-\uparrow$. Then
\begin{equation}
RM=-|\mathrm{core}\;a{\downarrow}\,b{\uparrow}|
=|\mathrm{core}\;b{\uparrow}\,a{\downarrow}|=M',\qquad RM'=M .
\end{equation}
The second equality exchanges two columns of the determinant, which costs a sign. A filled core pair is unchanged, because $c{\uparrow}c{\downarrow}\to -c{\downarrow}c{\uparrow}=c{\uparrow}c{\downarrow}$.

It follows that $\langle M'|H|M'\rangle=\langle M|H|M\rangle\equiv E_M$. Also $\langle M|H|M'\rangle=\langle M'|H|M\rangle$, so this element is a real number $X$. In the basis $(M,M')$,
\begin{equation}
H=\begin{pmatrix}E_M&X\\X&E_M\end{pmatrix},
\end{equation}
and the states $(M\pm M')/\sqrt2$ have energies $E_M\pm X$. For a state with $M_S=0$ and total spin $S$, $R$ has the eigenvalue $(-1)^S$. Two open electrons allow only $S=0$ and $S=1$, so the even combination is the singlet and the odd one the triplet. The two energies lie symmetrically about $E_M$, so
\begin{equation}
\boxed{E_S=2E_M-E_T} \label{eq:main}
\end{equation}
whatever the value of $X$. It remains to find $X$, to say what $E_S$ means, and to see what happens when the assumptions fail.

\section{Two electrons and no core}

Let $H=h(1)+h(2)+g(1,2)$ with $g=e^2/(4\pi\varepsilon_0 r_{12})$. Write $\alpha,\beta$ for spin up and down, and list electron 1 first in each product. Then
\begin{align}
M&=\tfrac1{\sqrt2}\,(ab\,\alpha\beta-ba\,\beta\alpha),\\
M'&=\tfrac1{\sqrt2}\,(ba\,\alpha\beta-ab\,\beta\alpha).
\end{align}
Adding and subtracting gives
\begin{align}
S&=\tfrac1{\sqrt2}(M+M')=\tfrac12(ab+ba)(\alpha\beta-\beta\alpha),\\
T&=\tfrac1{\sqrt2}(M-M')=\tfrac12(ab-ba)(\alpha\beta+\beta\alpha),
\end{align}
the usual singlet and triplet functions. Inverting, $M=(S+T)/\sqrt2$. With $S^2$ in units of $\hbar^2$, its eigenvalues are 0 and 2, so the mixed determinant has $\langle S^2\rangle=\frac12(0+2)=1$.

In $\langle M|H|M\rangle$ the cross terms vanish because $\alpha\beta$ and $\beta\alpha$ are orthogonal. The two direct terms are equal and carry a factor $\frac12$ each:
\begin{equation}
E_M=h_{aa}+h_{bb}+J_{ab},\qquad
J_{ab}=\iint |a(1)|^2\,g\,|b(2)|^2 .
\end{equation}
In $\langle M|H|M'\rangle$ the matching spin products pair $ab$ with $ba$, twice, again with $\frac12$ each. The one-electron terms contain $\langle a|b\rangle=0$ and drop out. What is left is
\begin{equation}
X=K_{ab}=\iint a^*(1)b(1)\,g\,b^*(2)a(2).
\end{equation}
Hence
\begin{equation}
E_S=E_M+K_{ab},\quad E_T=E_M-K_{ab},\quad E_S-E_T=2K_{ab}. \label{eq:gap}
\end{equation}
The unpurified difference $E_M-E_T$ is half the gap. Since $E_S-E_T=2(E_M-E_T)$, any error in the computed difference is doubled too.

\paragraph{Sign and limit.} Put $\rho=a^*b$ with Fourier transform $\tilde\rho(\mathbf k)$. The transform of $g$ is $e^2/(\varepsilon_0k^2)$, so
\begin{equation}
K_{ab}=\frac{e^2}{\varepsilon_0}\int\!\frac{d^3k}{(2\pi)^3}\,
\frac{|\tilde\rho(\mathbf k)|^2}{k^2}\ \ge 0 .
\end{equation}
For the bare Coulomb interaction the triplet lies below the singlet built from the same orbitals, unless $\rho$ vanishes everywhere. If $a$ and $b$ occupy separate regions, $\rho=0$ and $E_S=E_T=E_M$: within this one configuration, electrons that never share a place do not reveal their relative spin. Mixing with other configurations can still split the true levels. Orthogonality alone does not make $K_{ab}$ vanish, since it requires only $\int\rho=0$.

A case that can be done by hand is $p_x$ and $p_y$ Gaussians with exponent $1\,\mathrm{bohr}^{-2}$. In atomic units $\tilde\rho=-\frac14k_xk_y e^{-k^2/8}$, and $\int k_x^2k_y^2\,d\Omega=4\pi k^4/15$. Therefore
\begin{equation}
K=\frac1{2\pi^2}\,\frac{4\pi}{15}\,\frac1{16}\int_0^\infty\! k^4e^{-k^2/4}dk
=\frac1{10\sqrt\pi}=0.0564\ \text{hartree},
\end{equation}
where the integral is $12\sqrt\pi$. Direct evaluation of the Coulomb integral in real space gives the same value, 0.056419 hartree.

\section{Adding a filled core}

The energy of a determinant is the sum of its one-electron terms, plus $J$ for every pair of electrons, minus $K$ for every pair with equal spin. An electron in orbital $p$ outside the core meets two electrons in each core orbital $c$, one of them with its own spin. Its energy in the core field is
\begin{equation}
F_p=h_{pp}+\sum_c(2J_{pc}-K_{pc}),
\end{equation}
which does not depend on its spin. Consequently
\begin{align}
E_M&=E_{\rm core}+F_a+F_b+J_{ab},\\
E_T&=E_{\rm core}+F_a+F_b+J_{ab}-K_{ab}.
\end{align}
The second line is the energy of $|\mathrm{core}\;a{\uparrow}\,b{\uparrow}|$, the $M_S=1$ member of the triplet. The spin-lowering operator commutes with $H$, so the $M_S=0$ member has the same energy. This is what makes the method practical: both inputs are energies of single determinants.

The element $\langle M|H|M'\rangle$ is still $K_{ab}$, because $M$ and $M'$ differ in two spin orbitals and no core term can connect them. Equations (\ref{eq:main}) and (\ref{eq:gap}) thus survive unchanged, provided that core and open orbitals are the same in every state.

This stage was tested on five Hamiltonians with random real integrals for three orbitals, one doubly filled, and no spatial symmetry. The energy of the state $S$, confirmed as an eigenstate of $S^2$, agreed with $2E_M-E_T$ to better than $10^{-9}$ in the units of the integrals.

\section{Open orbitals that overlap}

Unrestricted calculations, in which up and down orbitals are optimized separately, can return open orbitals that are not orthogonal. Let the spin-down electron occupy $\tilde b=s\,a+\sqrt{1-s^2}\,b$, with real overlap $s=\langle a|\tilde b\rangle$. A determinant is linear in each orbital, so
\begin{equation}
\tilde M=s\,C_a+\sqrt{1-s^2}\,\frac{S+T}{\sqrt2},\qquad
C_a=|\mathrm{core}\;a{\uparrow}\,a{\downarrow}| .
\end{equation}
$C_a$ is a singlet. The triplet weight is therefore $w_T=(1-s^2)/2$, and
\begin{equation}
\langle S^2\rangle=2w_T=1-s^2 .
\end{equation}
Let $\tilde S$ be the normalized singlet part of $\tilde M$. No matrix element of $H$ joins singlet and triplet, so $\tilde E_M=(1-w_T)\tilde E_S+w_TE_T$. Solving for $\tilde E_S$ with $w_T=\langle S^2\rangle/2$,
\begin{equation}
\tilde E_S=\frac{2\tilde E_M-\langle S^2\rangle E_T}{2-\langle S^2\rangle}. \label{eq:overlap}
\end{equation}
If (\ref{eq:main}) is used regardless, inserting $2\tilde E_M=(1+s^2)\tilde E_S+(1-s^2)E_T$ shows the error:
\begin{equation}
2\tilde E_M-E_T=\tilde E_S+s^2(\tilde E_S-E_T).
\end{equation}
At $s=0$ the simple formula returns. At $s=1$ the determinant is a closed shell with $\langle S^2\rangle=0$; (\ref{eq:overlap}) leaves its energy alone, while the simple formula is wrong by the whole gap. Both relations were tested at $s=0.4$ on the five random Hamiltonians, with the singlet part obtained by projection, and held to $10^{-8}$. Equation (\ref{eq:overlap}) still needs a common filled core; a spin-polarized core also changes $\langle S^2\rangle$, which then no longer measures the overlap of the open orbitals alone.

\section{Is the purified state an eigenstate?}

Purification removes the triplet. It does not add the other singlet configurations that $H$ may mix in. Consider $C_a$. Going from $C_a$ to $M$ moves the down electron from $a$ to $b$ while an up electron stays in $a$; going to $M'$ moves the up electron instead. For real orbitals each step has the element $F_{ab}+(aa|ab)$, where $F_{ab}$ is the off-diagonal element of the core-field operator and $(pq|rs)=\iint p(1)q(1)\,g\,r(2)s(2)$. Thus
\begin{equation}
\langle S|H|C_a\rangle=\tfrac1{\sqrt2}\cdot2\,[F_{ab}+(aa|ab)]
=\sqrt2\,[F_{ab}+(aa|ab)].
\end{equation}
If the system has a mirror plane under which $a$ is odd and $b$ even, both terms vanish. Without a symmetry that forbids them, they need not vanish. Since $E_S$ is the expectation value of $H$ in a normalized singlet, the variational principle makes it an upper bound to the lowest singlet eigenvalue of the same Hamiltonian.

\section{A defect with a degenerate level}

Three carbon dangling orbitals surround the silicon vacancy of a neutral divacancy in 4H-SiC. Only divacancies aligned with the crystal $c$ axis have threefold symmetry, and these are the ones considered here. As a model, let them hold four electrons, with hopping $t$, on-site repulsion $U$ and intersite repulsion $V$:
\begin{equation}
H=-t\sum_{i\ne j,\sigma}c^\dagger_{i\sigma}c_{j\sigma}
+U\sum_i n_{i\uparrow}n_{i\downarrow}+V\sum_{i<j}n_in_j .
\end{equation}
The orbitals adapted to the threefold symmetry are
\begin{equation}
a_1=\tfrac{(1,1,1)}{\sqrt3},\quad x=\tfrac{(1,-1,0)}{\sqrt2},\quad
y=\tfrac{(1,1,-2)}{\sqrt6},
\end{equation}
with one-electron energies $-2t$, $t$ and $t$. The configuration is $a_1^2e^2$: $a_1$ is the core, $x$ and $y$ are the open orbitals. The round parameters are $t=0.4$, $U=2.0$ and $V=1.0$ eV.

\paragraph{Triplet.} With $M_S=1$, three up electrons fill all sites and their hopping energies sum to zero. The one down electron doubles some site, so the occupations are 2, 1, 1 and the repulsion is $U+5V$ wherever it sits. It moves freely and takes $a_1$:
\begin{equation}
E_T=U+5V-2t=2.0+5.0-0.8=6.2\ \text{eV}.
\end{equation}
In this model the determinant is the true lowest triplet. The next one lies $3t=1.2$ eV higher.

\paragraph{Purified singlet.} As $\sum_ix_iy_i=0$, only the excess $U-V$ contributes to exchange:
\begin{equation}
K_{xy}=(U-V)\sum_ix_i^2y_i^2=\frac{U-V}6=0.1667\ \text{eV}.
\end{equation}
Hence $E_M=6.2000+0.1667=6.3667$ eV, and
\begin{equation}
E_S=2(6.3667)-6.2000=6.533\ \text{eV}.
\end{equation}
The purified gap is $(U-V)/3=0.333$ eV, or $5.34\times10^{-20}$ J. For $U=V$ the repulsion cannot tell where the electrons are, and the gap vanishes as it must.

\paragraph{Real or complex orbitals.} The functions $e_\pm=(x\pm iy)/\sqrt2$ span the same level, but the singlet they form is different:
\begin{equation}
e_+e_-+e_-e_+=xx+yy .
\end{equation}
This is invariant under rotation, a $^1A_1$ configuration, whereas $xy+yx$ belongs to $^1E$. The antisymmetric combination is proportional to $xy-yx$, so the triplet is the same. The exchange density is now $e_+^*e_-=\frac12(x^2-y^2)-ixy$, and
\begin{equation}
K_\pm=(U-V)\sum_i\Bigl[\tfrac14(x_i^2-y_i^2)^2+x_i^2y_i^2\Bigr]
=(U-V)\bigl(\tfrac16+\tfrac16\bigr)=2K_{xy}.
\end{equation}
Purification gives $4K_{xy}=0.667$ eV above the triplet. Equation (\ref{eq:main}) is right in both cases; the chosen orbitals decide which singlet it describes.

\section{Configuration mixing in the defect}

Four electrons in three orbitals are two holes. Replacing $n_{i\sigma}$ by $1-m_{i\sigma}$ leaves the repulsion unchanged apart from a constant and reverses the sign of the hopping. A hole in $a_1$ therefore costs $3t$ more than one in $e$. For a pair function $\Phi(i,j)$ the repulsion is $V+(U-V)\sum_i|\Phi(i,i)|^2$. Two $^1E$ pair functions are odd under the mirror that sends $x$ to $-x$:
\begin{align}
\Phi_1&=\tfrac1{\sqrt2}(xy+yx),&\Phi_1(i,i)&=\tfrac1{\sqrt6}(1,-1,0),\\
\Phi_2&=\tfrac1{\sqrt2}(xa_1+a_1x),&\Phi_2(i,i)&=\tfrac1{\sqrt3}(1,-1,0).
\end{align}
The first is the purified singlet. The second has one electron promoted from $a_1$ to $e$. With $u=U-V$, their energies above the triplet form the matrix
\begin{equation}
\begin{pmatrix}u/3&\sqrt2\,u/3\\ \sqrt2\,u/3&3t+2u/3\end{pmatrix}
=\begin{pmatrix}0.333&0.471\\0.471&1.867\end{pmatrix}\text{eV}. \label{eq:two}
\end{equation}
Its lower eigenvalue is
\begin{equation}
\Delta=\frac{3t+u}2-\sqrt{\Bigl(\frac{3t}2+\frac u6\Bigr)^2+\frac{2u^2}9}
=1.100-0.900=0.200\ \text{eV}.
\end{equation}
Diagonalization in the full space of four electrons gives the same 0.2000 eV for the lowest singlet. The purified gap is 0.133 eV too high, two thirds of the full gap.

Two limits explain this. For $3t\gg u$ the promotion is too costly and $\Delta\to u/3$, the purified value. For $t\to0$ the root becomes $u/2$ and $\Delta\to0$: the holes settle on different sites, where singlet and triplet cost the same. The example has $3t=1.2$ eV and $u=1.0$ eV, so it lies between these limits and one configuration is not enough.

\section{Separately relaxed determinants}

Each determinant may instead be optimized in its own orbitals. Let $\phi$ denote those found for $M$, still with a common core and orthogonal open orbitals, and let $E_T^{\min}$ be the lowest triplet energy under the same restrictions. Applying (\ref{eq:main}) at fixed $\phi$,
\begin{equation}
2E_M(\phi)-E_T^{\min}=E_S(\phi)+\bigl[E_T(\phi)-E_T^{\min}\bigr].
\end{equation}
The bracket cannot be negative. Unequal orbitals can therefore raise the estimate above the singlet energy that belongs to $\phi$, but never lower it.

For the defect, keep the mirror and rotate $y$ with the core orbital:
\begin{equation}
y'=\cos\theta\,y+\sin\theta\,a_1,\qquad
a_1'=\cos\theta\,a_1-\sin\theta\,y .
\end{equation}
The mixed energy above the unrotated triplet is the cost of the $a_1$ hole plus the exchange integral of $x$ and $y'$. Since $x_i^2=(\frac12,\frac12,0)$, the latter is $\frac u2(1-y_3'^2)$, with $y_3'=-\sqrt{2/3}\cos\theta+\sin\theta/\sqrt3$. In terms of $2\theta$,
\begin{equation}
E_M(\theta)-E_T=\Bigl(\frac{3t}2+\frac u4\Bigr)
-\Bigl(\frac{3t}2+\frac u{12}\Bigr)\cos2\theta+\frac{\sqrt2\,u}6\sin2\theta .
\end{equation}
The minimum satisfies $\tan2\theta=-0.2357/0.6833$, so $|\theta|=9.5^\circ$. There $E_M=6.3272$ eV, and the triplet energy in these orbitals has risen by $3t\sin^2\theta=0.033$ eV. The separately optimized estimate of the gap is
\begin{equation}
2(6.3272)-2(6.2000)=0.254\ \text{eV}=0.2215+0.0328\ \text{eV}.
\end{equation}
The first term is the actual singlet energy in the relaxed orbitals, measured from the lowest triplet.

Relaxation has brought the singlet from 0.333 down to 0.222 eV, close to the full 0.200 eV. The reason is that the pair function of $x$ and $y'$ is $\cos\theta\,\Phi_1+\sin\theta\,\Phi_2$: the rotation admits the configuration that was missing. A suitable angle would reach the lower eigenvector of (\ref{eq:two}), but $\theta$ minimizes $E_M$, which is half triplet, and stops short. The filled orbital $a_1'$ lacks threefold symmetry, and so does the total electron density. This is not a fault of the relaxation: the lower eigenvector of (\ref{eq:two}) has the same form and also lacks a threefold density, as a single partner of a degenerate level may. Relaxation that also breaks the mirror was not examined.

\section{The model beside the real defect}

The neutral divacancy in SiC has a triplet ground state and emits in the near infrared, at roughly 1.1 eV. The model's triplet excitation of 1.2 eV is of that size, which is why $t$ was chosen so. No measured singlet energy enters, and 0.2 eV is a property of the model. Screening is one uncertain input. Two point charges at the site distance of about 0.31 nm have a bare Coulomb energy of 4.65 eV, so on this estimate $V=1.0$ eV implies a screening factor of 4.65. Real dangling orbitals lean toward the vacancy and so toward each other, which makes their bare repulsion larger. A bulk dielectric constant of roughly 10 is the static value; it includes lattice polarization and so overstates the screening at fixed nuclei, where the electronic value of about 6.5 applies. Taken as an upper limit, it makes $V$ fall to 0.465 eV and, at fixed $U$, the purified gap rises from 0.33 to 0.51 eV. This is the largest shift of the purified gap among the omitted effects sized here; the ranking need not hold for the full gap. An intersite exchange integral of 0.03 eV, a value assumed for illustration and not derived for this defect, raises the purified gap to 0.37 eV. A strain splitting of the $e$ level by 0.10 eV, diagonal in $x$ and $y$ with $x$ the higher, leaves the purified gap unchanged but lowers the full gap to 0.18 eV. Strain splits the $^1E$ pair, and this lowest level is the partner even under the mirror, which purification with $x$ and $y$ does not describe. The odd partner, built on $\Phi_1$, moves only through its small $\Phi_2$ weight, to 0.196 eV. The atomic spin-orbit constant of carbon $2p$, about 4 meV, squared and divided by the full gap, gives 0.08 meV. Within the model this overstates the effect: each site carries one real orbital, which has no orbital moment of its own, so only the much weaker coupling between sites remains. At 300 K, $k_BT=0.026$ eV and the singlet-to-triplet population ratio is $\frac23e^{-\Delta/k_BT}\approx3\times10^{-4}$ for the full gap $\Delta=0.200$ eV; the factor $\frac23$ counts the two states of the lowest $^1E$ level against the three of the triplet. The silicon-side orbitals and lattice relaxation are left out and not sized.

One further condition concerns density-functional calculations. The derivation uses expectation values of one Hamiltonian. An approximate functional assigns energies from spin densities, and these differ between the $M_S=0$ and $M_S=1$ members of a triplet: the first has equal up and down densities, the second does not. Their energies need not agree, so (\ref{eq:main}) then becomes an added assumption. The numerical output below lists the values used here.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUT (round model values, 4H-SiC divacancy regime)
hopping t: 0.40 eV
on-site repulsion U: 2.00 eV
intersite repulsion V: 1.00 eV
PURIFICATION WITH COMMON ORBITALS
Coulomb integral J_xy: 1.1667 eV
exchange integral K_xy: 0.1667 eV
<S^2> of mixed determinant (hbar^2): 1.0000
mixed energy E_M: 6.3667 eV
triplet energy E_T: 6.2000 eV
purified singlet energy E_S: 6.5333 eV
purified gap E_S - E_T: 0.3333 eV
same gap: 5.3406 1e-20 J
unpurified gap E_M - E_T: 0.1667 eV
gap from complex orbitals (1A1): 0.6667 eV
FULL DIAGONALIZATION OF THE MODEL
coupling of the two 1E configurations: 0.4714 eV
upper 1E configuration above triplet: 1.8667 eV
lowest singlet-triplet gap: 0.2000 eV
purified gap minus full gap: 0.1333 eV
lowest triplet excitation: 1.2000 eV
MIRROR-KEEPING RELAXATION OF MIXED DETERMINANT
orbital rotation angle (magnitude): 9.52 deg
relaxed mixed energy: 6.3272 eV
triplet energy in relaxed orbitals: 6.2328 eV
true singlet gap in relaxed orbitals: 0.2215 eV
gap from separately optimized energies: 0.2543 eV
excess from unequal orbitals: 0.0328 eV
OMITTED EFFECTS (rough inputs)
e-level splitting assumed: 0.10 eV
full gap with this splitting: 0.1803 eV
intersite exchange assumed: 0.03 eV
purified gap with intersite exchange: 0.3733 eV
site distance assumed: 0.31 nm
bare Coulomb energy at this distance: 4.65 eV
screening factor implied by V: 4.65
bulk dielectric constant assumed: 10
V with bulk screening: 0.465 eV
purified gap with bulk-screened V: 0.512 eV
spin-orbit coupling assumed: 4.0 meV
second-order spin-orbit shift scale: 0.080 meV
temperature: 300 K
thermal energy kT: 0.0259 eV
thermal singlet/triplet population ratio: 2.91e-04
TEST OF EXCHANGE SIGN (p Gaussians, exponent 1 bohr^-2)
K from Coulomb integrals: 0.056419 hartree
K from Fourier integral: 0.056419 hartree
\end{verbatim}
